Harmonics of specular diffraction oscillations in layer-by-layer growth, part 2

An electron beam is mirror-reflected from a crystal surface while new atomic layers grow on it. The reflected intensity oscillates with a period of one layer, and the question is how strong the second harmonic of this oscillation is compared with the first.

The deposited amount t is measured in monolayers and is proportional to time. In perfect layer-by-layer growth, the coverage θ of the layer being filled is the fractional part of t. All terraces share one complex reflection factor R, which contains everything that happens inside the crystal. A terrace raised by the step height d differs from the lower one by the factor exp(−iφ), with

φ = 2 k_z d = 2kd sin ϑ.

Here k = 2π/λ is the wave number, λ the wavelength, ϑ the angle between beam and surface outside the crystal, and k_z the magnitude of the wave-vector component normal to the surface in the vacuum. Antiphase means that φ is an odd multiple of π, or

2d sin ϑ = (m + ½)λ, m = 0, 1, 2, … .

The specular amplitude, divided by R, is

A = (1 − θ) + θ exp(−iφ),

and I = |A|² is the intensity divided by that of the smooth surface. The intensity missing from the specular beam is diffuse. It leaves with an additional wave vector q ≠ 0 along the surface and totals 2θ(1 − θ)(1 − cos φ).

The harmonics are defined by

I(t) = a₀ + Σₙ aₙ cos(2πnt), n = 1, 2, 3, … ,

and "amplitude" of a harmonic means the coefficient aₙ of the real cosine. In the integrals for these coefficients, w = 2πn. At antiphase I = (1 − 2θ)², with mean a₀ = 1/3 and mean square 1/5. For general φ,

aₙ = 4 sin²(φ/2)/(πn)²,

so a₂/a₁ = ¼ unless φ is a multiple of 2π, where all harmonics vanish.

## Calcium fluoride and the limits of the ideal curve

The symbols carried over are these. The deposited amount in monolayers is t, and θ is its fractional part, the coverage of the growing layer. The specular intensity I is divided by that of the smooth surface. Terraces separated by a step height d reflect with phase difference φ = 2kd sin ϑ, where k is the electron wave number and ϑ the angle outside the crystal. For perfect layer-by-layer growth at antiphase, I = (1 − 2θ)², the mean is 1/3, and the cosine amplitudes are aₙ = 4/(πn)², so that a₂/a₁ = ¼.

Calcium fluoride growing on its (111) face provides a definite step. The growth unit is a triple layer with a sheet of calcium between two sheets of fluorine, and each complete one raises the surface by the cubic lattice constant divided by √3. That constant is about 0.55 nm. The example takes 0.546 nm as a chosen input, and the digits below follow from this choice:

d = 0.546 nm/√3 = 0.3152 nm.

Electrons of 15 keV have a wavelength of 0.009941 nm when their relativistic momentum is used. For the antiphase condition with m = 1,

sin ϑ = 1.5 × 0.009941/(2 × 0.3152) = 0.02365,

which gives ϑ = 1.355° and φ = 3π.

The electrons are refracted on entering the crystal. With a round inner potential of 10 eV, the angle inside is 2.014°. If this angle and the slightly larger wave number inside the crystal were put into the formula for φ, the result would be 4.459π instead of 3π. The outside angle is the right one because raising a terrace moves the entire reflector and changes the length of the path in vacuum. The refraction belongs to the common factor R. As a test, the wave equation was solved for a refracting half-space with this inner potential, with its surface at height 0 and then at height d. The two reflected amplitudes had the ratio −1, as the outside angle requires.

At a growth rate of 1.50 nm/min one layer takes

0.3152/1.50 min = 0.2101 min = 12.61 s.

The first harmonic lies at 0.0793 Hz and the second at 0.1586 Hz. Their ideal amplitudes are 0.4053 and 0.1013. The following estimates change one condition at a time and keep the others ideal.

The first is an error of 0.05° in the angle. The phase changes by 2kd cos ϑ times the error in radians, which is 0.35 rad. Since φ = 3π before the change, sin²(φ/2) becomes cos²(0.35/2) = 0.97. The first amplitude falls to 0.393, and the ratio stays at 0.250, in accordance with the general formula.

The second is the exposure time of the camera. Averaging a cosine over an interval of width W, in monolayers, gives

(1/W) ∫ cos[2πn(t + x)] dx = cos(2πnt) sin(πnW)/(πnW),

where x runs from −W/2 to W/2. The part containing sin(2πnx) vanishes by symmetry. An exposure of 0.50 s corresponds to W = 0.50/12.61 = 0.040. The first amplitude becomes 0.404 and the ratio 0.248, so this exposure is short enough to be of little consequence.

The same formula describes a more serious effect, uneven deposition across the illuminated area. Suppose that the local flux is spread uniformly between 1 percent below and 1 percent above its mean. When the mean deposit is t, the local deposits cover an interval of width W = 0.02t. Regions far apart on the sample do not interfere, so their intensities are averaged. In the middle of the eleventh layer t = 10.5 and W = 0.21. The reduction factors are

sin(0.21π)/(0.21π) = 0.93 for n = 1,
sin(0.42π)/(0.42π) = 0.73 for n = 2.

The ratio should therefore be near 0.25 × 0.73/0.93 = 0.20. Averaging the intensity curves directly over the whole eleventh layer gives a first amplitude of 0.377 and a ratio of 0.198. The second harmonic suffers more because the same spread of deposits is a larger part of its shorter period. In this model the spread grows with thickness, and at t = 25, where W = 0.5, the factor for the second harmonic reaches zero while that for the first is still 2/π.

The detector can also receive diffuse intensity. At antiphase the total diffuse intensity is 4θ(1 − θ). If the detector catches a fraction η of it, the signal is

I_det = (1 − 2θ)² + 4ηθ(1 − θ).

For constant η this equals η + (1 − η)(1 − 2θ)². Both harmonics are then multiplied by 1 − η, and their ratio is unchanged. In general η varies with coverage, because the angular width of the diffuse intensity depends on the sizes of islands and gaps.

A model of strips lying across the beam shows the consequence. Let the mean distance from one island to the next be L, and let the widths of islands and gaps be distributed exponentially, with means θL and (1 − θ)L. Moving along the beam, one leaves an island with probability 1/(θL) per unit length and a gap with probability 1/[(1 − θ)L]. If u(x) is the probability of being on an island at distance x from a known starting point,

du/dx = (1 − u)/[(1 − θ)L] − u/(θL).

The stationary value is u = θ, for which both terms have magnitude 1/L. A deviation from it decays at the sum of the two rates,

1/ξ = 1/(θL) + 1/[(1 − θ)L] = 1/[θ(1 − θ)L],

so the correlation length is ξ = θ(1 − θ)L. At antiphase the reflected wave has the sign +1 on gaps and −1 on islands. The variance of this sign is 1 − (1 − 2θ)² = 4θ(1 − θ), and its covariance over a distance x is 4θ(1 − θ) exp(−|x|/ξ). The Fourier transform of the exponential is 2ξ/(1 + q²ξ²). A detector that accepts −Q < q < Q therefore catches the fraction

η = (1/2π) ∫ 2ξ/(1 + q²ξ²) dq = (2/π) arctan(Qξ).

A change δ in the exit angle changes the wave vector along the surface by k sin ϑ δ. From φ = 3π, k sin ϑ = 3π/(2d) = 14.95 nm⁻¹. For a half-acceptance of 0.50 mrad, Q = 0.0075 nm⁻¹. The small variation of φ across the detector is neglected. With L = 100 nm, ξ is 25 nm at half coverage and η = 0.118. The harmonics of I_det have a first amplitude of 0.347 and a ratio of 0.281.

The rise of the ratio can be traced. While Qξ is small, arctan(Qξ) is close to Qξ, and the added signal is approximately (8QL/π)g, with g = θ²(1 − θ)². This function joins smoothly from one layer to the next: g, g′ and g″ have equal values at both ends, and the first jump is in g‴ = −12 + 24θ, which changes by 24 across the layer. Two integrations by parts give, since g′ vanishes at both ends,

∫₀¹ g cos(wt) dt = −(1/w²) ∫₀¹ g″ cos(wt) dt.

Two more, with g⁗ constant, give 24/w² for the integral on the right. The cosine amplitude of g is therefore −48/w⁴ = −3/(πn)⁴. With QL = 0.75, the first harmonic loses about 0.059 and the second only one sixteenth of that, 0.004. The estimate (0.101 − 0.004)/(0.405 − 0.059) = 0.28 agrees with the full result.

Slightly imperfect growth acts in the opposite direction. Let θⱼ be the coverage of layer j, with the substrate given by θ₀ = θ₋₁ = 1. Atoms land on every exposed level, and atoms on an exposed upper layer can move down into vacancies of the layer below it. A simple rate equation for this process is

dθⱼ/dt = (θⱼ₋₁ − θⱼ) + K(θⱼ₊₁ − θⱼ₊₂)(θⱼ₋₁ − θⱼ) − K(θⱼ − θⱼ₊₁)(θⱼ₋₂ − θⱼ₋₁).

The first term is deposition, the second is arrival from the layer above, and the third is departure to the layer below. The constant K measures the transfer between layers per deposited monolayer. The exposed area of level j is cⱼ = θⱼ − θⱼ₊₁, and the antiphase amplitude is A = Σⱼ (−1)ʲ cⱼ.

Without transfer, K = 0, subtracting the equations for neighbouring layers gives dcⱼ/dt = cⱼ₋₁ − cⱼ. The alternating sum turns each term on the right into −A, so dA/dt = −2A and I = exp(−4t). The intensity then decays without oscillating. Perfect layer-by-layer growth is approached in the opposite limit of large K.

For finite K the curve is not exactly even about completion, and the amplitudes quoted are the root of the sum of the squares of the cosine and sine parts. The sine parts are about 0.01 for K = 1000, but for K = 100 the sine part of the second harmonic is as large as its cosine part. For K = 1000, the third layer has a first amplitude of 0.374 and a ratio of about 0.214. For K = 10000 the values are 0.400 and 0.243, closer to the ideal ones. The reason lies near completion. If v is the vacant fraction of the filling layer, the coverage of the next layer is held near (1 − v)/(Kv) by the balance between deposition on top and transfer downwards. It becomes comparable with v when v is about 1/√K, or 0.03 for K = 1000. The balance estimate runs somewhat high this close to completion: in the solution both are 0.025 when a whole number of layers has been deposited. The sharp peak is rounded there. A narrow loss of intensity around completion, where all cosines are one, would subtract the same amount from every harmonic and so weaken the smaller one relatively more. For K = 1000 the losses are 0.032 in the first harmonic and 0.022 in the second. They are similar but not equal, because the loss has a tail that reaches into the layer.

Grazing incidence strains the assumption that terraces reflect independently. A step of height d casts a geometrical shadow of length

d/tan ϑ = 13.3 nm.

Each gap between strips has two edges, one shading the incoming beam and one blocking the outgoing beam. Two shadow lengths amount to a fraction g_s = 0.27 of the island period of 100 nm. For a severe estimate, let the lower terrace reflect nothing within one shadow length of each edge. With a mean gap width b = (1 − θ)L, the mean width left over is

∫ (x − 2d/tan ϑ) exp(−x/b) dx/b = b exp[−2d/(b tan ϑ)],

where x runs upwards from 2d/tan ϑ. Dividing by L, the specular amplitude becomes

A = (1 − θ) exp[−g_s/(1 − θ)] − θ.

The curve is no longer even about completion, so the amplitude of a harmonic now combines its cosine and sine parts as the root of the sum of their squares. The first amplitude is 0.384 and the ratio 0.275. The minimum moves from half coverage to about θ = 0.39, where the two terms of A cancel. The model also makes the intensity drop suddenly when a layer begins, because even the narrowest strips cast full shadows. This drop is artificial, and the ratio depends on it. If g_s is replaced by g_s[1 − exp(−θ/0.2)], so that the shadows set in gradually, the ratio becomes 0.248 instead of 0.275. With 0.5 in place of 0.2 it becomes 0.222. Moreover, a wave that travels 13.3 nm beyond an edge spreads sideways by roughly the square root of wavelength times distance, here 0.36 nm, which is comparable with the step height, so the shadow cannot be sharp. The estimate is severe within the strip model but is not a strict bound.

Calcium fluoride films can be grown epitaxially on silicon. The results above then apply only once the film is thick enough that the reflected wave no longer feels the substrate. In the first layers R changes from one layer to the next, adjacent terraces do not share it, and neither the amplitudes nor their ratio need follow the formulas. How long this stage lasts depends on how deeply the wave penetrates the film and on how strongly the substrate reflects it, and it has not been calculated here. The layer numbers quoted in this section are counted from a smooth surface of calcium fluoride itself. The beam energy, the order m of the antiphase condition and the growth rate used here are inputs of the example. The island spacing, flux spread and transfer constant are round choices that vary with temperature and apparatus. Real growth breaks the assumption of one layer at a time. In the rate model this lowers the ratio in the third layer from 0.25 to 0.21 for K = 1000, and to 0.11 for K = 100, so the result depends strongly on this choice. An uncertainty that these estimates do not cover is multiple scattering. It can make the reflectivity of a terrace depend on its size and on the steps around it, so that the amplitude is no longer linear in θ, and its effect has not been calculated here. The electron beam also removes fluorine from the material, which can change the reflectivity during a long measurement.

Among these estimates, early growth of the next layer lowers the ratio, and so does uneven flux over the first forty or so layers, before the first harmonic itself has nearly died out, while diffuse intensity from the strip model raises it. Shadowing can move it either way, depending on how the shadows set in as a layer begins. Two departures can therefore compensate each other. With the diffuse intensity and the flux spread above acting together, the ratio is 0.258 in the seventh layer and 0.242 in the ninth. A measured ratio near ¼ is consistent with perfect layer-by-layer growth without proving it.

Values computed for the example and the checks

```
CaF2 lattice constant (rough input): 0.546 nm
Step height d: 0.3152 nm
Beam energy: 15.0 keV
Electron wavelength: 0.009941 nm
Antiphase order m: 1
Antiphase angle outside: 1.355 degree
Terrace phase / pi: 3.0000
Inner potential (round input): 10.0 eV
Angle inside crystal: 2.014 degree
Wrong phase / pi from inside angle: 4.459
Growth rate: 1.50 nm/min
Oscillation period: 12.609 s
First-harmonic frequency: 0.07931 Hz
Second-harmonic frequency: 0.15861 Hz
Mean normalized intensity: 0.333333
Mean square intensity: 0.200000
Harmonic 1 amplitude (quadrature): 0.405285
Harmonic 2 amplitude (quadrature): 0.101321
Harmonic 3 amplitude (quadrature): 0.045032
Harmonic 4 amplitude (quadrature): 0.025330
Second/first amplitude ratio: 0.250000
Second/first power ratio: 0.062500
t=0.25 ML: I=0.2500, mean+3 harmonics=0.2320
t=0.50 ML: I=0.0000, mean+3 harmonics=-0.0157
t=1.00 ML: I=1.0000, mean+3 harmonics=0.8850
Angle error: 0.050 degree
Camera exposure: 0.50 s
Flux half-spread: 1.0 percent
Mean island period: 100.0 nm
Detector half-acceptance: 0.50 mrad
Diffuse fraction caught at half coverage: 0.1176
Interlayer transfer rate: 1000 per ML
Shadow length per step: 13.32 nm
Two shadow lengths / island period: 0.2665
Effects one at a time: first amplitude, second/first ratio
  angle error: 0.3932, 0.2500
  camera exposure: 0.4042, 0.2481
  flux spread, layer 11: 0.3765, 0.1975
  diffuse collected: 0.3474, 0.2808
  early next layer: 0.3737, 0.2135
  worst-case shadow: 0.3844, 0.2753
  early next layer, transfer 10000 per ML: 0.4003, 0.2434
```
